# Dissociative diffusion of a fast interstitial, with silver in germanium

## Problem

Silver enters a germanium wafer through both faces during 10 minutes at 1100 K. The wafer is 1.6 mm thick, so by symmetry no net flux crosses the plane 800 µm below each face. A silver atom is either substitutional, on a lattice site, or interstitial, between the sites. Substitutional atoms are treated as immobile. The states exchange by the dissociative reaction

$$A_s \rightleftharpoons A_i + V ,$$

where $V$ is a vacancy. The concentrations are $C_s$, $C_i$ and $C_v$, and a star marks an equilibrium value. The round model values are:

- interstitial diffusivity $D_i=1.0\times10^{-5}$ cm²/s
- solubilities $C_s^*=1.0\times10^{15}$ cm⁻³ and $C_i^*=1.0\times10^{13}$ cm⁻³, so $r=C_i^*/C_s^*=0.010$
- vacancies: $C_v^*=1.0\times10^{14}$ cm⁻³ and $D_v=1.0\times10^{-4}$ cm²/s

At first the wafer holds no silver and its vacancies are at equilibrium. Each face is held at equilibrium for all three species. There are no vacancy sources inside the wafer.

(a) At what depth has the total silver concentration fallen to 10% of its surface value, and how much silver has entered through each face?

(b) Can the vacancies be treated as being at equilibrium?

(c) What changes if vacancy transport is ten thousand times weaker?

## A tempting solution to (a)

Only interstitials move, and they move with $D_i$. The low interstitial solubility limits how many atoms travel, but not how far each one goes. With a constant surface concentration the profile is therefore $\operatorname{erfc}\!\big(x/2\sqrt{D_it}\big)$. Since $\operatorname{erfc}(1.163)=0.10$, the 10% depth is

$$x_{10}=2(1.163)\sqrt{(10^{-5})(600)}\ \text{cm}=0.180\ \text{cm}=1802\ \text{µm}.$$

This exceeds the thickness of the wafer, so the wafer would be filled from both sides.

## Where it fails

The argument uses $\partial C_i/\partial t=D_i\,\partial^2C_i/\partial x^2$, which holds if interstitials never change state. Here they do. An interstitial that meets a vacancy drops into it and stops.

The rate of such meetings can be estimated. In steady diffusion towards an absorbing sphere of radius $a$, the concentration at distance $\rho$ is $C_\infty(1-a/\rho)$. The inward current is $4\pi\rho^2D\,dC/d\rho=4\pi aDC_\infty$. Both partners move, so $D=D_i+D_v$, and the rate constant is $k=4\pi a(D_i+D_v)$. With $a=0.50$ nm, an interstitial is captured at the rate

$$\alpha=kC_v^*=6.9\times10^{3}\ \text{s}^{-1}.$$

Between release and capture it covers a distance of order $\sqrt{D_i/\alpha}=0.38$ µm, far less than 1802 µm. To go deeper it must be released again, and it spends most of its time waiting. The exchange term that was left out therefore controls the depth.

## Solution to (a)

**Balances.** Let $R$ be the net number of dissociations per volume and time:

$$R=k_dC_s-kC_iC_v .$$

At equilibrium $R=0$, which fixes $k_d=kC_i^*C_v^*/C_s^*=r\alpha=69$ s⁻¹. Each dissociation removes one substitutional atom and creates one interstitial and one vacancy:

$$\frac{\partial C_s}{\partial t}=-R,\qquad
\frac{\partial C_i}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2}+R,\qquad
\frac{\partial C_v}{\partial t}=D_v\frac{\partial^2C_v}{\partial x^2}+R .$$

Adding the first two eliminates $R$:

$$\frac{\partial (C_s+C_i)}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2}. \tag{1}$$

**Local equilibrium.** Define $c=C_i/C_i^*$, $v=C_v/C_v^*$ and $s=C_s/C_s^*$. Then $R=kC_i^*C_v^*(s-cv)$, and a fast reaction keeps $s=cv$. Assume for now that $v=1$; part (b) examines this. Then $s=c$, so $C_i=rC_s$. The total concentration is

$$C=C_s+C_i=C_i\Big(\frac1r+1\Big)
\quad\Rightarrow\quad C_i=\frac{r}{1+r}\,C .$$

The factor $r/(1+r)$ is constant, so it passes through the derivatives in (1):

$$\frac{\partial C}{\partial t}=D_{\rm eff}\frac{\partial^2C}{\partial x^2},\qquad
D_{\rm eff}=\frac{r}{1+r}\,D_i .$$

An atom is mobile for the fraction $r/(1+r)=0.0099$ of its time, and the diffusivity is reduced by that fraction:

$$D_{\rm eff}=0.00990\times10^{-5}\ \text{cm}^2/\text{s}=9.90\times10^{-8}\ \text{cm}^2/\text{s}=9.90\ \text{µm}^2/\text{s}.$$

The shorter form $D_ir=1.00\times10^{-7}$ cm²/s omits the interstitials from the total and is 1% higher.

**How fast the reaction must be.** Take a disturbance proportional to $\cos(\kappa x)\,e^{-pt}$, with $v=1$. The first two balances become

$$(D_i\kappa^2+\alpha-p)\,C_i=k_dC_s,\qquad (k_d-p)\,C_s=\alpha C_i .$$

Multiplying them and cancelling $C_iC_s$ gives

$$p^2-p\,(D_i\kappa^2+\alpha+k_d)+D_i\kappa^2k_d=0 .$$

For the slow root $p^2$ is negligible, so

$$\frac{p}{\kappa^2}\approx\frac{D_ik_d}{\alpha+k_d+D_i\kappa^2}.$$

Since $k_d=r\alpha$, this tends to $D_{\rm eff}$ when $D_i\kappa^2\ll\alpha$, that is, when the capture length is much shorter than $1/\kappa$. For $1/\kappa=\sqrt{D_{\rm eff}t}=77.1$ µm, the slow eigenvalue computed without this approximation gives $9.9008\times10^{-8}$ cm²/s. The finite reaction rate is unimportant here.

**Profile.** The profile is much shallower than 800 µm, so the crystal can be treated as infinitely deep. Put $C=C_0f(\eta)$, with $C_0=C_s^*+C_i^*$ and $\eta=x/2\sqrt{D_{\rm eff}t}$. Then

$$\frac{\partial C}{\partial t}=-\frac{\eta}{2t}\,C_0f',\qquad
D_{\rm eff}\frac{\partial^2C}{\partial x^2}=\frac{1}{4t}\,C_0f'' ,$$

and the diffusion equation becomes $f''=-2\eta f'$. Hence $f'$ is proportional to $e^{-\eta^2}$. With $f(0)=1$ and $f(\infty)=0$ the solution is $f=\operatorname{erfc}\eta$, so

$$x_{10}=2(1.163)(77.1\ \text{µm})=179\ \text{µm}.$$

The tempting answer was too deep by the factor $\sqrt{D_i/D_{\rm eff}}=\sqrt{101}\approx10$.

**Uptake.** Since $f'(0)=-2/\sqrt\pi$, the flux through the surface is

$$-D_{\rm eff}\frac{\partial C}{\partial x}\bigg|_0=C_0\sqrt{\frac{D_{\rm eff}}{\pi t}} .$$

Integrating over time gives the silver that has entered per area of one face:

$$M=2C_0\sqrt{\frac{D_{\rm eff}t}{\pi}}
=2(1.01\times10^{15})\sqrt{\frac{(9.90\times10^{-8})(600)}{\pi}}\ \text{cm}^{-2}
=8.78\times10^{12}\ \text{cm}^{-2}.$$

## Solution to (b)

Each atom that becomes substitutional consumes a vacancy, and in this wafer the replacement must diffuse in from the surface. Adding the balances for $C_s$ and $C_v$ gives

$$\frac{\partial(C_s+C_v)}{\partial t}=D_v\frac{\partial^2C_v}{\partial x^2}. \tag{2}$$

In (1) the change of $C_i$ is about 1% of the change of $C_s$. In (2) the change of $C_v$, summed over depth, is also only about 1% of that of $C_s$ if vacancies stay within about 1% of equilibrium. Neglecting both makes the left sides equal:

$$D_i\frac{\partial^2C_i}{\partial x^2}=D_v\frac{\partial^2C_v}{\partial x^2}.$$

Integrate once from the midplane, where both fluxes vanish, and then from the surface, where $c=v=1$:

$$D_iC_i^*(1-c)=D_vC_v^*(1-v)
\quad\Rightarrow\quad 1-v=\varepsilon(1-c),\qquad
\varepsilon=\frac{D_iC_i^*}{D_vC_v^*}. \tag{3}$$

For $\varepsilon<1$, relation (3) puts the largest deficit where no silver has arrived, and it equals $\varepsilon$. This requires that vacancies have had time to cross the half-wafer of depth $L=800$ µm, $L^2/D_v\ll t$; here $L^2/D_v=64$ s against 600 s. With slower vacancies the stored ones matter: for $D_v=2\times10^{-6}$ cm²/s and the same $C_v^*$, $\varepsilon=0.5$, but the largest deficit is only 0.30, near 210 µm, and it is 0.11 at the midplane. For the values of the problem

$$\varepsilon=\frac{1.0\times10^{8}}{1.0\times10^{10}}=0.010 .$$

The vacancies are within about 1% of equilibrium, and the assumption made in (a) is justified. The values of $D_i$ and $r$ alone could not have shown this.

A numerical solution of the three balances, assuming neither $s=cv$ nor $v=1$, gives a largest deficit of 0.0099. The diffusivity inferred from its uptake is $9.87$–$9.88\times10^{-8}$ cm²/s, depending on the mesh, about 0.3% below the formula. Its profile compares with the error function as follows:

| Depth (µm) | $C/C_0$, formula | $C/C_0$, numerical |
|---|---|---|
| 50 | 0.646 | 0.645 |
| 100 | 0.359 | 0.358 |
| 200 | 0.067 | 0.067 |

## Solution to (c)

Keep $D_i$, $r$ and $C_s^*$ fixed, but take $C_v^*=1.0\times10^{13}$ cm⁻³ and $D_v=1.0\times10^{-7}$ cm²/s. These are a variation of the model, not values for germanium. Now $\varepsilon=100$. Relation (3) can no longer reach $c=0$, because $v$ would be negative. With $v\ge0$ it requires $1-c\le1/\varepsilon$, so $c\ge0.99$ once the interstitials have had time to spread. They fill the crystal and wait for vacancies.

Setting $c=1$ in $s=cv$ gives $C_s=(C_s^*/C_v^*)\,C_v$. With $N=C_s+C_v$,

$$C_v=\frac{C_v^*}{C_s^*+C_v^*}\,N ,$$

and (2) becomes a diffusion equation for $N$ with

$$D_{\rm vac}=\frac{D_vC_v^*}{C_s^*+C_v^*}=\frac{1.0\times10^{6}}{1.01\times10^{15}}\ \text{cm}^2/\text{s}=9.90\times10^{-10}\ \text{cm}^2/\text{s}.$$

The digits repeat those of $D_{\rm eff}$ because $C_v^*/C_s^*$ was also chosen as 0.01. The spreading of substitutional silver is now controlled by vacancies. Its diffusivity is a hundred times smaller, so the depth it reaches in a given time is about ten times smaller. A numerical solution for a layer 80 µm deep, which interstitials fill to about 90% of equilibrium or more within 10 s, gives $9.93$–$9.94\times10^{-10}$ cm²/s, depending on the mesh, and a smallest $c$ of 0.990. In the full 800 µm, the crossing time $L^2/D_i=640$ s is comparable with the anneal, so $c=1$ does not yet hold throughout: numerically $c$ is 0.975 at 20 µm and about 0.58 at the midplane. The 10% depth of total silver is then 19 µm, 9.4 times smaller than in (a). The uptake falls only about fourfold, to $2.2\times10^{12}$ cm⁻². Beyond the vacancy-controlled layer lies a tail of 1.4–2% of $C_0$, made of interstitials and of silver that has filled the vacancies present at the start, and it holds more than half of the silver.

Dislocations can remove this limit by emitting vacancies inside the crystal. Add a source $q(C_v^*-C_v)$ to the vacancy balance. If it supplies what the silver consumes, then $qC_v^*(1-v)\sim C_s^*/t$, or

$$1-v\sim\frac{C_s^*}{qC_v^*t}.$$

For $q=100$ s⁻¹ this is about 0.002 at the end of the anneal. It is an upper estimate, because by then no depth is still filling as fast as $C_s^*/t$. The numerical solution, again 800 µm deep, returns to $9.88$–$9.89\times10^{-8}$ cm²/s, depending on the mesh. For a dislocation density $\rho$ the mean spacing is about $\rho^{-1/2}$, which a vacancy diffuses in a time of order $1/(D_v\rho)$. Hence $q\sim D_v\rho$, and this source rate corresponds to a dislocation density $\rho$ of order $10^9$ cm⁻², as in heavily deformed material and far above that of a good wafer.

## Comparison with real silver in germanium

Germanium suits the model because vacancies are its dominant native defects, and silver is a dissociative diffuser in it. The parameters are rough. Measured silver diffusivities near 1100 K are, as a rough figure, of order $10^{-6}$ cm²/s, so the chosen product $D_ir$ is probably about ten times too small. Raising it tenfold with the other values fixed gives $\varepsilon\approx0.1$: vacancy equilibrium would then hold to about 10%, and depths would grow by about $\sqrt{10}$. A real furnace is also not perfectly isothermal. For a rough activation energy of 1 eV, an error of +10 K raises the diffusivity by 10% and the depth by about 5%. This energy is uncertain; for 0.45 eV the changes would be about 4% and 2%.

Two other neglected effects are small for these numbers. Motion of substitutional atoms by vacancy jumps, estimated as $D_vC_v^*$ divided by the site density, contributes about $2\times10^{-13}$ cm²/s. The silver concentration is about $10^{-4}$ of the roughly estimated intrinsic carrier density, $10^{19}$ cm⁻³, so the electric field due to charged silver is negligible. The numerical output lists the inputs to these estimates.

## Numbers as computed

```
MAIN EXAMPLE (rough values, silver in germanium)
temperature 1100 K, time 600 s
Di = 1.00e-05 cm^2/s, r = 0.010
Cs_eq = 1.00e+15, Ci_eq = 1.00e+13 cm^-3
Cv_eq = 1.00e+14 cm^-3, Dv = 1.00e-04 cm^2/s
mobile fraction r/(1+r) = 0.00990
D_eff formula = 9.901e-08 cm^2/s = 9.90 um^2/s
short form Di*r = 1.000e-07 cm^2/s
D from simulated uptake = 9.875e-08 cm^2/s
D from slow matrix mode = 9.9008e-08 cm^2/s
Di*Ci_eq = 1.00e+08 cm^-1 s^-1
Dv*Cv_eq = 1.00e+10 cm^-1 s^-1
epsilon = 0.0100
largest simulated vacancy deficit = 0.00991
largest error of deficit relation = 9.0e-05
sqrt(D_eff t) = 77.1 um
uptake formula = 8.784e+12 cm^-2
uptake simulated = 8.772e+12 cm^-2
10% depth formula = 179.3 um
10% depth simulated = 179.4 um
10% depth if always mobile = 1802 um
C/C_surface at 50 um: formula 0.6464, simulated 0.6447
C/C_surface at 100 um: formula 0.3589, simulated 0.3578
C/C_surface at 200 um: formula 0.0665, simulated 0.0669
largest profile error = 0.0017
POOR VACANCY TRANSPORT (model variation)
Cv_eq = 1.00e+13 cm^-3, Dv = 1.00e-07 cm^2/s
epsilon = 100.0
vacancy-controlled D formula = 9.901e-10 cm^2/s
vacancy-controlled D simulated = 9.936e-10 cm^2/s
smallest simulated Ci/Ci_eq = 0.9902
dislocation source rate = 100 s^-1
implied dislocation density, order of = 1e+09 cm^-2
D simulated with dislocations = 9.886e-08 cm^2/s
NEGLECTED EFFECTS, MAIN EXAMPLE
capture radius = 0.50 nm
capture rate = 6.91e+03 s^-1, release 69.1 s^-1
interstitial capture length = 0.38 um
site density = 4.4e+22 cm^-3
direct substitutional D, estimate = 2.3e-13 cm^2/s
kT = 0.0948 eV, rough gap 0.3 eV
rough 300 K band densities = 1e+19, 5e+18 cm^-3
intrinsic carriers, rough = 1.0e+19 cm^-3
Cs_eq / intrinsic carriers = 9.8e-05
D change for +10 K at 1.0 eV = 10.0 %
```
